Meandering soliton walls: a self-study guide to the square-root law

The system and its conventions

Model chains of K atoms lie in the troughs of a Cu(110) surface and are compressed along them. Let x run along the troughs and y across them. The phase φ(x, y) measures how far a chain has shifted from its commensurate position. It rises by 2π from one commensurate position to the next, and its sign is chosen so that compression makes it rise with x. The energy per unit area is

(Kx/2)(∂φ/∂x)² + (Ky/2)(∂φ/∂y)² + V(1 − cos φ) − p ∂φ/∂x.

Kx resists compression within a chain, Ky resists shifts between neighbouring chains, V is the substrate corrugation and p is the drive.

A soliton wall is a line, running on average along y, across which φ rises by 2π. All walls have the same sign. They neither end nor cross, and they interact by this exclusion alone. Their slopes u = dx/dy are small and vary slowly.

Three more symbols are needed:
• ρ is the number of walls per unit length along x.
• γ is the line energy of a straight wall along y, without the drive term.
• m = 2πp − f₁, where f₁ is the free energy of a lone wall per unit length of y, again without the drive term. The transition lies at m = 0, and walls enter for m > 0.

The drive contributes −2πp per unit length of y at any slope, because every chain gains the same phase 2π.

Stop and predict: a wall wanders sideways. Which property of the wall sets the cost of that wandering?

An attempt that is WRONG

The following argument contains an error and ends in a wrong result.

W1. A wall element of length ds costs γ ds.
W2. Since ds = √(1 + u²) dy, the cost per unit length of y is γ√(1 + u²) ≈ γ + γu²/2.
W3. The wall therefore resists tilting with stiffness γ.
W4. Non-crossing walls of stiffness G have the free energy per area F = −mρ + π²(kT)²ρ³/(6G), which is derived below. Putting γ for G and minimising gives

ρ_wrong = √(2γm)/(πkT).   (wrong)

The symptom

Stop and predict: what should happen to the cost of tilting when the coupling Ky between chains is switched off?

With Ky = 0 the energy contains no derivative along y. Each chain's soliton can then slide without regard to its neighbours, so tilting a wall costs nothing. Yet γ is the energy of a wall with ∂φ/∂y = 0, so it does not contain Ky at all. The attempt still charges γu²/2 for a tilt that is free.

The faulty line

Line W1 is at fault. It uses the line energy of a wall along y for an element that points in another direction. Here the line energy depends on direction, and that dependence contributes to the u² term.

The mended derivation

Step 1. Find the energy of a tilted wall.

A straight wall of slope u has φ = φ(x − uy). Its energy per unit length of y, without the drive, is the integral over x of

(K/2)φ′² + V(1 − cos φ), with K = Kx + Ky u².

The minimising profile obeys Kφ″ = V sin φ. Multiplying by φ′ and integrating from a commensurate region gives (K/2)φ′² = V(1 − cos φ). The energy is then

e(u) = ∫ Kφ′² dx = ∫₀^{2π} 2√(KV) sin(φ/2) dφ = 8√(V(Kx + Ky u²)).

Stop and predict: expand this to second order in u. What multiplies u²/2?

The expansion is e(u) ≈ γ + Gu²/2, with

γ = 8√(V Kx) and G = 8Ky√(V/Kx) = γ Ky/Kx.

G is the stiffness, and it vanishes with Ky, as the symptom demanded.

The same result follows from the line energy per unit length of the wall itself. At an angle θ from y this is γ(θ) = e(tan θ) cos θ = 8√(V(Kx cos²θ + Ky sin²θ)), and G = γ(0) + γ″(0). The attempt left out γ″(0).

Step 2. Let one wall meander.

Over a short step s along y, a sideways move Δx has the Boltzmann weight exp(−G(Δx)²/(2kTs)). Summing over moves multiplies a plane wave exp(iqx) by

√(2πkTs/G) · exp(−kTs q²/(2G)).

Taking −kT/s times the logarithm gives a constant, already counted in f₁, plus (kT)²q²/(2G). This has the form of the kinetic energy of a free particle, with y as imaginary time.

Step 3. Forbid crossings.

Stop and predict: which quantum particles on a line have a wave function that vanishes whenever two of them meet?

Free fermions do. Put an odd number N of walls on a ring of length L and fill the waves q = 2πj/L with j from −(N−1)/2 to (N−1)/2. Up to a constant factor, their determinant is the product of sin(π(xₐ − x_b)/L) over all pairs. It vanishes at contact and keeps one sign for a fixed order of the walls. It is therefore the leading state of the transfer operator, whose weights are positive, and this state gives the free energy of a system long in y.

Adding the energies of the filled waves and dividing by L gives

(kT)²/(2G) · (π²/3)(ρ³ − ρ/L²).

For L → ∞ at fixed ρ this becomes π²(kT)²ρ³/(6G). Hence

F = −mρ + π²(kT)²ρ³/(6G).

Step 4. Minimise.

Stop and predict: a linear gain competes with a cubic cost. With what power of m does ρ grow?

Setting dF/dρ = 0 gives m = π²(kT)²ρ²/(2G), so for m > 0

ρ = √(2Gm)/(πkT).

The second derivative of F is positive there, so this is a minimum. For m ≤ 0 the minimum lies at ρ = 0. The wall density thus grows as the square root of the distance from the transition: the Pokrovsky–Talapov law.

The size of the error

Take T = 300 K and m = 0.02 meV/nm. For the model chains, assume Kx = 0.08 eV, Ky = 0.01 eV and V = 0.32 eV/nm². The results below belong to this model.

Line energy: γ = 1.28 eV/nm
Stiffness: G = 0.160 eV/nm
Correct density: ρ = 0.0311 per nm, a mean spacing of 32.1 nm
Wrong density: ρ_wrong = 0.0881 per nm, a mean spacing of 11.4 nm

Stop and predict: which of the assumed parameters survive in the ratio of the two densities?

At equal m and T,

ρ_wrong/ρ = √(γ/G) = √(Kx/Ky) = 2.83.

The slip overstates the wall density by 183 percent. V, T and m cancel, so moving closer to the transition does not reduce the relative error. Both formulas also give the same square-root dependence on m, so that exponent cannot reveal the mistake. The prefactor can: it must contain the stiffness. The line energy enters through f₁ and helps to fix where the transition lies, while the stiffness fixes how fast the walls fill the surface beyond it.